\section*{Why Gamma9 to Gamma7 Transitions Vanish for E Parallel to c}

\section{What goes wrong without the rule}

Take a zinc oxide film whose $c$ axis lies in the film plane, and measure its absorption edge with linearly polarized light. In the model below, the strong edge for $\mathbf E\parallel c$ lies about 44 meV above the edge for $\mathbf E\perp c$. Without a selection rule, one might assign two band gaps to one film, or blame the shift on composition. The opposite error is also possible: a weak $\mathbf E\parallel c$ line may be taken as proof that the highest valence band is $\Gamma_9$, although a $\Gamma_7$ band can be nearly as dark.

To avoid both errors, we separate the contributions to the $\mathbf E\parallel c$ signal: the orbital part, the spin-orbit part, and the effects that break or disguise the rule.

\section{States and coupling to light}

Wurtzite has point group $C_{6v}$, with $z$ along $c$. With spin included, states are labelled by their phase under rotation about $c$. A rotation by $\varphi$ multiplies a state of label $m$ by $e^{-i m\varphi}$. For a sixfold axis, $m$ is defined modulo 6. The two-dimensional representations are
\begin{equation}
\Gamma_7:\ m=\pm\tfrac12,\qquad
\Gamma_9:\ m=\pm\tfrac32,\qquad
\Gamma_8:\ m=\pm\tfrac52 .
\end{equation}
The conduction minimum is $s$-like: its orbital has $m=0$, so spin makes it $\Gamma_7$.

The sixfold operation of the crystal is a screw, which includes a shift by $c/2$. At $\mathbf k=0$ every lattice translation $\mathbf R$ acts as $e^{-i\mathbf k\cdot\mathbf R}=1$, so the shifts do not prevent the use of point-group labels. The threefold rotation $C_3$ needs no shift at all.

The one-electron Hamiltonian with spin-orbit coupling is
\begin{equation}
H=\frac{p^2}{2m_e}+V+\frac{\hbar}{4m_e^2c_0^2}\,
\boldsymbol\sigma\cdot(\nabla V\times\mathbf p),
\end{equation}
where $c_0$ is the speed of light. Since $\boldsymbol\sigma\cdot(\nabla V\times\mathbf p)=(\boldsymbol\sigma\times\nabla V)\cdot\mathbf p$, the velocity is
\begin{equation}
\hat{\mathbf v}=\frac{i}{\hbar}[H,\mathbf r]
=\frac{\mathbf p}{m_e}+\frac{\hbar}{4m_e^2c_0^2}\,
\boldsymbol\sigma\times\nabla V .
\end{equation}
In the electric-dipole approximation the vector potential $\mathbf A$ is uniform. For electron charge $-e$ the linear coupling is $e\mathbf A\cdot\hat{\mathbf v}$, and the transition rate is proportional to $|\hat{\mathbf e}\cdot\langle f|\hat{\mathbf v}|i\rangle|^2$, with $\hat{\mathbf e}$ the polarization. The optical field also enters the spin-orbit term directly, through $\boldsymbol\sigma\cdot(\mathbf E\times\mathbf p)$. For $\mathbf E\parallel z$ this is proportional to $(\mathbf p\times\boldsymbol\sigma)_z$, which has the same rotational symmetry as $\hat v_z$ and obeys the same rule.

\section{The threefold axis gives the zero}

Let $U$ rotate space and spin together by $2\pi/3$ about $c$. The crystal potential is unchanged, and the $z$ component of a vector is unchanged, so $U\hat v_zU^\dagger=\hat v_z$. For a valence state $|9\rangle$ and a conduction state $|7\rangle$,
\begin{equation}
U|9\rangle=\lambda_9|9\rangle,\qquad U|7\rangle=\lambda_7|7\rangle,
\end{equation}
with
\begin{equation}
\lambda_9=e^{\mp i(3/2)(2\pi/3)}=e^{\mp i\pi}=-1,\qquad
\lambda_7=e^{\mp i(1/2)(2\pi/3)}=e^{\mp i\pi/3}.
\end{equation}
Insert $U^\dagger U=1$ on both sides of the operator:
\begin{align}
\langle7|\hat v_z|9\rangle
&=\langle7|U^\dagger\,(U\hat v_zU^\dagger)\,U|9\rangle
=\lambda_7^*\lambda_9\langle7|\hat v_z|9\rangle,\\
(1-\lambda_7^*\lambda_9)\,\langle7|\hat v_z|9\rangle&=0 .
\end{align}
The bracket is $1+e^{\pm i\pi/3}$. Its squared modulus is $2+2\cos(\pi/3)=3$, so it is not zero, and therefore
\begin{equation}
\langle7|\hat v_z|9\rangle=0 .
\end{equation}
No particular orbital composition was assumed. Mixing with other bands and the strength of spin-orbit coupling cannot change the result while the states keep these labels.

\section{The full group shows what remains allowed}

The double group has 24 elements. Its 12 mirror-type elements exchange $m$ and $-m$, so their characters vanish in $\Gamma_7$ and $\Gamma_9$. The other 12 are rotations by $j\pi/3$, $j=0,\dots,11$, with
\begin{equation}
\chi_7=2\cos\frac{j\pi}{6},\quad
\chi_9=2\cos\frac{j\pi}{2},\quad
\chi_z=1,\quad
\chi_{xy}=2\cos\frac{j\pi}{3}.
\end{equation}
The number of independent couplings for $\mathbf E\parallel c$ is
\begin{equation}
n_\parallel=\frac1{24}\sum_{j=0}^{11}4\cos\frac{j\pi}{6}\cos\frac{j\pi}{2}
=\frac1{12}\sum_{j=0}^{11}\left[\cos\frac{2\pi j}{3}+\cos\frac{\pi j}{3}\right]=0,
\end{equation}
because each cosine runs over whole periods. For $\mathbf E\perp c$, expand the product of three cosines:
\begin{equation}
n_\perp=\frac{8}{24}\cdot\frac14\sum_{j=0}^{11}
\left[\cos\pi j+\cos\frac{\pi j}{3}+1+\cos\frac{2\pi j}{3}\right]
=\frac{1}{12}\cdot12=1 .
\end{equation}
In terms of $m$, $\hat v_z$ leaves $m$ alone, while $\hat v_x\pm i\hat v_y$ change it by $\pm1$ and can take $\tfrac32$ to $\tfrac12$.

A plane-wave calculation for a wurtzite test crystal shows the same pattern. It uses a smooth potential and an enlarged spin-orbit coefficient, so it tests symmetry and does not describe ZnO bands. Define the strength as $2m_e|\langle f|\hat v|i\rangle|^2$, averaged over the initial pair and summed over the final pair. Among the lowest 12 pairs, the largest $\Gamma_9$--$\Gamma_7$ strength is $1.7\times10^{-26}$ eV for $\mathbf E\parallel c$, which is rounding error, and 32 eV for $\mathbf E\perp c$. Between different $\Gamma_7$ pairs it reaches 42 eV for $\mathbf E\parallel c$. These allowed values are for 159 plane waves and are not converged: with 579 plane waves they rise to 48 and 67 eV. The forbidden strength stays at rounding level, because the basis keeps the symmetry at either size.

\section{Orbital and spin-orbit contributions}

Near the gap the valence states are $p$-like. Without spin-orbit coupling the upper ones are $x$ and $y$, and the lower one is $z$. Then $\langle s|p_z|x\rangle=\langle s|p_z|y\rangle=0$, so all upper states are dark for $\mathbf E\parallel c$. Spin-orbit coupling removes this darkness from one of the two upper levels.

Use $|{\pm1}\rangle=\mp(x\pm iy)/\sqrt2$, $|0\rangle=z$, and the quasi-cubic model
\begin{equation}
H_v=\Delta L_z^2+d\,\mathbf L\cdot\boldsymbol\sigma,\qquad
d=\Delta_{\rm so}/3,
\end{equation}
where $\mathbf L$ is in units of $\hbar$ and $\Delta$ is the crystal-field splitting. With $\sigma_\pm=(\sigma_x\pm i\sigma_y)/2$,
\begin{equation}
\mathbf L\cdot\boldsymbol\sigma=L_z\sigma_z+L_+\sigma_-+L_-\sigma_+ .
\end{equation}
The state $|1\uparrow\rangle$ has $m=3/2$. Both flip terms annihilate it, since $L_+|1\rangle=0$ and $\sigma_+|\!\uparrow\rangle=0$. It stays free of $z$ and has energy
\begin{equation}
E_9=\Delta+d .
\end{equation}
For $m=1/2$ there are two states, $|1\downarrow\rangle$ and $|0\uparrow\rangle$. Because $L_+|0\rangle=\sqrt2|1\rangle$,
\begin{equation}
H_7=\begin{pmatrix}\Delta-d&\sqrt2\,d\\ \sqrt2\,d&0\end{pmatrix},\qquad
E^2-(\Delta-d)E-2d^2=0,
\end{equation}
\begin{equation}
E_{7\pm}=\frac{\Delta-d}{2}\pm\sqrt{\left(\frac{\Delta-d}{2}\right)^2+2d^2}.
\end{equation}
Write an eigenvector as $(\alpha,\beta)$. Its second row gives $\sqrt2\,d\,\alpha=E\beta$. Normalization then gives the $z$ weight
\begin{equation}
w=|\beta|^2=\frac{1}{1+E^2/(2d^2)}=\frac{2d^2}{2d^2+E^2}.
\end{equation}
Assume equal $s$--$p$ matrix elements along all three axes, and measure strengths in units of their common square. Then
\begin{equation}
\Gamma_7:\ I_\parallel=w,\quad I_\perp=\frac{1-w}{2};\qquad
\Gamma_9:\ I_\parallel=0,\quad I_\perp=\frac12 .
\end{equation}
The factor $\tfrac12$ arises because a field along $x$ sees half the weight of $x\pm iy$.

\textbf{Weak spin-orbit coupling.} For $|d|\ll\Delta$, $E_{7+}\simeq\Delta$ and $w\simeq2d^2/\Delta^2$. The upper $\Gamma_7$ level is dark to leading order, although symmetry allows its transition.

\textbf{Cubic limit.} For $\Delta=0$ and $d>0$, $E_9=E_{7+}=d$ and $w=2/3$. The two degenerate levels together give $I_\parallel=0+\tfrac23$ and $I_\perp=\tfrac12+\tfrac16=\tfrac23$. The rule for $\Gamma_9$ still holds, but it leaves no polarization dependence in the sum.

\section{Numbers for a ZnO film}

Take rough values: $\Delta=40$ meV, $|\Delta_{\rm so}|=10$ meV, and a gap of 3.4 eV. The order of the two upper levels in ZnO has been disputed, so both signs are considered. For the positive sign $d=3.33$ meV, and
\begin{align}
E_9&=40+3.33=43.33\ \text{meV},\\
E_{7\pm}&=18.33\pm\sqrt{336.1+22.2}
=37.26,\ -0.60\ \text{meV},\\
w_+&=\frac{22.2}{22.2+37.26^2}=0.016 .
\end{align}

\begin{center}
\begin{tabular}{llrrr}
$\Delta_{\rm so}$ & level & $E$ (meV) & $I_\parallel$ & $I_\perp$\\
$+10$ meV & $\Gamma_9$ & 43.3 & 0 & 0.500\\
& $\Gamma_7$ & 37.3 & 0.016 & 0.492\\
& $\Gamma_7$ & $-0.6$ & 0.984 & 0.008\\
$-10$ meV & $\Gamma_7$ & 43.8 & 0.011 & 0.494\\
& $\Gamma_9$ & 36.7 & 0 & 0.500\\
& $\Gamma_7$ & $-0.5$ & 0.989 & 0.006
\end{tabular}
\end{center}

For either sign, the strong $\mathbf E\parallel c$ transition starts from the lowest level, about 44 meV below the top. This gives the polarization shift quoted at the start. The upper $\Gamma_7$ level has $I_\parallel/I_\perp=0.032$ or 0.023. In this one-electron picture, telling it from $\Gamma_9$ means resolving a ratio of a few percent from zero.

\section{Effects that break or disguise the rule}

The ratios below refer to the $\Gamma_9$-derived level with $\Delta_{\rm so}=+10$ meV. In this section "in-plane" means in the crystal's $xy$ plane, perpendicular to $c$, whatever the orientation of the film.

\textbf{Wavevector.} A wavevector along $c$ keeps the threefold axis, so the rule survives. In the test crystal at $k_z=2\ \text{nm}^{-1}$ the forbidden strength stays at $8\times10^{-26}$ eV. An in-plane component breaks the symmetry. Let $P$ be the $s$--$p$ coupling per unit wavevector. Eliminating the $s$ state, a distance $E_g$ above, couples $x$ to $z$ by
\begin{equation}
\frac{(-iPk_x)(iPk_z)}{-E_g}=-\frac{P^2k_xk_z}{E_g}.
\end{equation}
The same step lowers $x$ relative to $y$ by $P^2k_x^2/E_g$. This acts like the unequal in-plane strain treated below and gives leakage even at $k_z=0$. In both channels the admixed amplitude grows as $k^2$ and the strength as $k^4$. At small $k$ and $45^\circ$ to $c$, the $k_xk_z$ term supplies about four fifths of this strength and the $k_x^2$ term the rest. Wurtzite has no inversion centre, so a term proportional to $k_xL_y-k_yL_x$ is also allowed. It gives an amplitude linear in $k$ and a strength proportional to $k^2$ at small $k$.

An eight-band model gives the size of this leakage for a free pair with kinetic energy $k_BT$ and $\mathbf k$ at $45^\circ$ to $c$. In absorption the photon energy above the gap sets the kinetic energy, so $k_BT$ serves here only as a convenient scale. With rough masses of 0.24 and 0.6 free-electron masses, the reduced mass is $0.24\times0.6/0.84=0.17$. At 10 K, $k=0.062\ \text{nm}^{-1}$ and $I_\parallel/I_\perp=4\times10^{-5}$; a trial linear coefficient of 10 meV nm raises it to $1.6\times10^{-4}$. At 300 K, $k=0.34\ \text{nm}^{-1}$ and the ratio is about 0.012 in both cases. The state is then only about 85\% $\Gamma_9$, so the label itself is losing precision. The model's valence dispersion is not fitted to the hole mass: at $k=0.34\ \text{nm}^{-1}$ its own pair energy lies about 16 meV above the edge, not 26 meV. These are estimates of size.

\textbf{Strain.} Equal strain along both in-plane axes keeps $C_{6v}$ and the rule. Shear in the $xz$ plane and unequal in-plane strain do not. Let shear couple $x$ to $z$ with energy $\delta$. Acting on $|1\uparrow\rangle$, it produces $|0\uparrow\rangle$ with magnitude $\delta/\sqrt2$. The first-order admixture follows from the inverse of
\begin{equation}
E_9-H_7=\begin{pmatrix}2d&-\sqrt2\,d\\-\sqrt2\,d&\Delta+d\end{pmatrix},
\qquad \det=2d(\Delta+d)-2d^2=2d\Delta ,
\end{equation}
\begin{equation}
(E_9-H_7)^{-1}=\frac{1}{2d\Delta}
\begin{pmatrix}\Delta+d&\sqrt2\,d\\ \sqrt2\,d&2d\end{pmatrix}.
\end{equation}
The lower right element is $1/\Delta$. The $z$ amplitude is therefore $\delta/(\sqrt2\Delta)$, and
\begin{equation}
\frac{I_\parallel}{I_\perp}\simeq
\frac{\delta^2/(2\Delta^2)}{1/2}=\left(\frac{\delta}{\Delta}\right)^2 .
\end{equation}
For 0.1\% shear and a trial deformation potential of 3 eV, $\delta=3$ meV and the estimate is $(3/40)^2=0.0056$. Full diagonalization gives 0.0058.

Unequal in-plane strain instead couples $|1\uparrow\rangle$ to $|{-1}\uparrow\rangle$, with energy $\eta$. The latter belongs to the $m=-1/2$ block, which has the same matrix. The off-diagonal element of the inverse is $1/(\sqrt2\Delta)$, so the ratio is again $(\eta/\Delta)^2$ if $I_\perp$ is averaged over $x$ and $y$. This estimate requires $|\eta|\ll2|d|$, about 7 meV here; otherwise the two upper levels mix strongly. Along $x$ or $y$ alone, $I_\perp$ already changes to first order in $\eta/d$. For $\eta=2$ meV the ratio is 0.0012 with one of these directions and 0.0041 with the other. With the averaged $I_\perp$ it is 0.0019, already below the estimate of 0.0025.

\textbf{Tilt.} If the field makes an angle $\theta$ with the local $c$ axis, the allowed in-plane component contributes $I_\perp\sin^2\theta$. For $\theta=3^\circ$ the apparent ratio is 0.0027. The rule is intact; the field is misaligned.

Tilt and shear in the same plane lead to the same final spin state, so their amplitudes add before squaring. The combined ratio is about $(\sin\theta\pm\delta/\Delta)^2$. For the values above this is 0.016 or 0.0005, depending on the relative sign, and not the sum of the two separate ratios.

\textbf{Photon momentum.} With a rough refractive index of 2, the photon wavevector is $q=0.034\ \text{nm}^{-1}$. For the lattice constant $a=0.325$ nm, $(qa)^2\approx10^{-4}$. This is an order-of-magnitude measure of corrections beyond the dipole approximation.

\section{Excitons and real films}

The absorption edge of ZnO is strongly excitonic, with a binding energy of roughly 60 meV, whereas the levels above are one-electron levels. The rule carries over to a perfect crystal for an exciton with zero total wavevector and an $s$-like envelope. Combining $m=\pm\tfrac12$ with $m=\pm\tfrac32$ gives total labels $\pm1$ and $\pm2$, that is, $\Gamma_5+\Gamma_6$. Light with $\mathbf E\parallel c$ needs label 0. The Coulomb attraction preserves the crystal symmetry and cannot supply it. The relative motion inside this exciton contains finite wavevectors, but they combine into a state of fixed total symmetry, so the free-pair leakage estimated above does not apply to it.

Only the zero carries over, not the one-electron strengths. Electron-hole exchange raises the spin-singlet pairs, which are the ones that absorb light, and moves $\mathbf E\perp c$ strength between the exciton groups formed from the two upper valence levels. With the same envelope for all pairs and a trial exchange energy of 5 meV per singlet, the $\Gamma_7$ ratio, summed over its exciton group, changes from 0.032 to 0.015 for $\Delta_{\rm so}=+10$ meV and from 0.023 to 0.044 for $-10$ meV. The $\Gamma_9$ value stays zero.

Geometry decides whether the rule can be seen. In a film with $c$ along its normal, light at normal incidence has $\mathbf E\perp c$ and does not probe the rule. A film with $c$ in the plane gives access to both polarizations, but of the two crystal directions perpendicular to $c$, one lies in the film and the other along its normal. The substrate constrains them differently, so unequal strain in the $xy$ plane, which breaks the rule, is to be expected. Polycrystalline films add a spread of tilts. An amorphous film has no common $c$ axis to which the rule could refer.

For the chosen numbers and without exchange, the upper $\Gamma_7$ level gives a ratio of 0.02 to 0.03. Shear and tilt give 0.003 to 0.006 separately but up to about 0.016 together, and free pairs with $k=0.34\ \text{nm}^{-1}$ at $45^\circ$ to $c$ give about 0.01 for positive $\Delta_{\rm so}$ and 0.05 for negative. The tail of the strong $\mathbf E\parallel c$ line also matters: for Lorentzian lines with a full width of 10 meV, the tail at the $\Gamma_9$ line, divided by the total $\mathbf E\perp c$ absorption there, is about 0.02 for positive $\Delta_{\rm so}$ and 0.03 for negative. At room temperature, thermal broadening can also hide the 6 to 7 meV splitting of the upper levels. The $\Gamma_7$ ratio itself depends strongly on the spin-orbit splitting: for $|\Delta_{\rm so}|=5$ meV it is only 0.006 to 0.008, about the size of the shear leakage. Assigning the top band from this ratio therefore calls for low temperature, lines narrow enough that the tail of the strong one is negligible or can be subtracted, a known spin-orbit splitting and exchange energy, and strain and tilt small enough that their combined contribution stays well below the expected $\Gamma_7$ ratio.

\section*{Numbers as computed}
\begin{verbatim}
Double-group elements: 24
C3 eigenvalues of Gamma9: -1.000-0.000j -1.000+0.000j
C3 eigenvalues of Gamma7: 0.500-0.866j 0.500+0.866j
Smallest |1-conj(lambda_c)*lambda_v|: 1.7321
Gamma9 to Gamma7 couplings: E||c 0, E_perp_c 1
Gamma7 to Gamma7 couplings: E||c 1, E_perp_c 1
Gamma7 x Gamma9 exciton: Gamma1, Gamma5, Gamma6 counts: 0 1 1
Test crystal: a 0.325 nm, c 0.52 nm, 159 plane waves
Spin-orbit coefficient enlarged by factor: 2682
Test-crystal pairs Gamma7, Gamma8, Gamma9: 5 5 2
Largest Gamma9-Gamma7 strength, E||c: 1.7e-26 eV
Largest Gamma9-Gamma7 strength, E_perp_c: 32.040 eV
Largest Gamma7-Gamma7 strength, E||c: 41.911 eV
Forbidden strength at k||c of 2.0 1/nm: 7.9e-26 eV
Forbidden strength at 1% equal biaxial strain: 7.7e-27 eV
Leakage ratio on doubling in-plane k: 4.000
Summed leakage at 0.1% strain along x: 8.40e-03 eV
Rough ZnO inputs: gap 3.4 eV, crystal field 40 meV, |spin-orbit| 10 meV
Rough masses: electron 0.24, hole 0.6 free masses
Kane energy from gap and electron mass: 10.77 eV
Spin-orbit +10 meV: level; strengths E||c, E_perp_c
  Gamma7   -0.60 meV; 0.98425, 0.00788
  Gamma7   37.26 meV; 0.01575, 0.49212
  Gamma9   43.33 meV; 0.00000, 0.50000
  Splitting of upper two levels: 6.07 meV
Spin-orbit -10 meV: level; strengths E||c, E_perp_c
  Gamma7   -0.51 meV; 0.98857, 0.00572
  Gamma9   36.67 meV; 0.00000, 0.50000
  Gamma7   43.84 meV; 0.01143, 0.49428
  Splitting of upper two levels: 7.17 meV
Electron mass recovered from eight bands: 0.2400 free masses
Leakage power of k without, with linear term: 4.000, 2.000
Trial linear-k coefficient: 10 meV nm
10 K: kT 0.86 meV, pair k 0.0623 1/nm at 45 deg to c
  No linear term: Gamma9 weight 1.000, par/perp strength 4.21e-05
  With linear term: Gamma9 weight 1.000, par/perp strength 1.57e-04
300 K: kT 25.85 meV, pair k 0.3411 1/nm at 45 deg to c
  No linear term: Gamma9 weight 0.852, par/perp strength 1.15e-02
  With linear term: Gamma9 weight 0.855, par/perp strength 1.24e-02
Tilt 3 deg: apparent par/perp 2.74e-03
Shear 0.1%, trial potential 3 eV: par/perp 5.76e-03
Photon q at rough index 2.0: 0.0345 1/nm; (q a)^2 1.25e-04
\end{verbatim}
